# Why the Caroli trace fails with an interacting retarded Green function

A molecular level with lead broadenings of 0.020 and 0.010 eV, disturbed by dephasing that adds 0.030 eV to its width, carries 1.50 µA per spin channel at a bias of 0.6 V in the model treated below. The Caroli trace, evaluated with the correct retarded function of that same model, gives 0.75 µA. Half the current is missing, although nothing in the retarded function is wrong.

## The belief and its appeal

For non-interacting electrons the current between two leads is

$$
I=\int\frac{dE}{2\pi}\,(f_L-f_R)\,\mathrm{Tr}[\Gamma_L G^r\Gamma_R G^a],\qquad e=\hbar=1 .
$$

Here $f_{L,R}$ are the Fermi functions of the leads, $\Gamma_{L,R}$ the broadenings they cause, and $G^a=(G^r)^\dagger$. The belief is that interactions enter through $G^r$ alone: add the interaction self-energy to $G^r$, keep the trace, and the current is exact.

The idea is attractive because $G^r$ does contain the shifts and lifetimes caused by the interaction. The resulting transmission is positive, and with a dephasing self-energy its peak becomes lower and broader, as one expects when coherence is lost. It is also correct for a mean-field self-energy. What it lacks is an account of where the scattered electrons go.

## The current without the shortcut

Let the interaction act only in the central region, and let the coupling to the left lead be $\sum_k (V_k c_k^\dagger d+V_k^*d^\dagger c_k)$. It is written for one orbital; several orbitals turn the products below into matrix products under a trace. Count the current as positive when electrons enter from the left. From $I_L=-d\langle N_L\rangle/dt=-i\langle[H,N_L]\rangle$ and $[c_k^\dagger d,N_L]=-c_k^\dagger d$,

$$
I_L=i(x-x^*),\qquad x=\sum_k V_k\langle c_k^\dagger d\rangle=-i\int\frac{dE}{2\pi}\sum_kV_kG^<_{dk}(E).
$$

The lead is non-interacting, so $G_{dk}=G\,V_k^*g_k$ on the time contour, with $g_k$ the function of the isolated lead state. The lesser part of a product is $(AB)^<=A^rB^<+A^<B^a$. Hence

$$
x=-i\int\frac{dE}{2\pi}\mathrm{Tr}[G^r\Sigma_L^<+G^<\Sigma_L^a].
$$

Lesser functions are anti-Hermitian, which gives $x^*=-i\int\frac{dE}{2\pi}\mathrm{Tr}[\Sigma_L^<G^a+\Sigma_L^rG^<]$. Subtracting,

$$
I_L=\int\frac{dE}{2\pi}\mathrm{Tr}[\Sigma_L^<(G^r-G^a)-(\Sigma_L^r-\Sigma_L^a)G^<].
$$

The lead is in equilibrium, so $\Sigma_L^<=if_L\Gamma_L$ and $\Sigma_L^r-\Sigma_L^a=-i\Gamma_L$. This yields the Meir-Wingreen formula

$$
I_L=i\int\frac{dE}{2\pi}\mathrm{Tr}\{\Gamma_L[f_L(G^r-G^a)+G^<]\}. \tag{1}
$$

Now define $\Gamma_{int}=i(\Sigma^r_{int}-\Sigma^a_{int})$. Since $(G^a)^{-1}-(G^r)^{-1}=\Sigma^r-\Sigma^a$, with $\Sigma$ the total self-energy,

$$
G^r-G^a=G^r[(G^a)^{-1}-(G^r)^{-1}]G^a=-iG^r(\Gamma_L+\Gamma_R+\Gamma_{int})G^a .
$$

In a steady state that has forgotten its initial filling, $G^<=G^r(if_L\Gamma_L+if_R\Gamma_R+\Sigma^<_{int})G^a$. Put both into (1). The bracket between $G^r$ and $G^a$ becomes

$$
f_L(\Gamma_L+\Gamma_R+\Gamma_{int})-f_L\Gamma_L-f_R\Gamma_R+i\Sigma^<_{int}
=(f_L-f_R)\Gamma_R+f_L\Gamma_{int}+i\Sigma^<_{int},
$$

and therefore

$$
I_L=\int\frac{dE}{2\pi}\Big\{(f_L-f_R)\mathrm{Tr}[\Gamma_LG^r\Gamma_RG^a]+\mathrm{Tr}[\Gamma_LG^r(f_L\Gamma_{int}+i\Sigma^<_{int})G^a]\Big\}. \tag{2}
$$

The first term is the Caroli trace. The second is the incoherent current that the shortcut drops. With $\Gamma_{int}=i(\Sigma^>_{int}-\Sigma^<_{int})$ its bracket reads $f_L\,i\Sigma^>_{int}+(1-f_L)\,i\Sigma^<_{int}$. The first piece is positive and describes scattering out of a state that the left lead refills. The second is negative and describes scattering into a state that then empties into the left lead.

The omission is thus not $\Sigma^<_{int}$ alone. Setting $\Sigma^<_{int}=0$ in (1) leaves $f_L\Gamma_{int}$ behind and does not give the Caroli trace.

## When the shortcut is right

A mean-field self-energy is Hermitian and has no lesser part, so the extra term vanishes. In equilibrium $\Sigma^<_{int}=if\Gamma_{int}$, and it vanishes again, together with the current.

A third case is the linear response of a Fermi liquid at zero temperature. At small bias $V$, two-body scattering needs its participants within an energy range of order $V$ around the Fermi level. Two of their energies are free, so the scattering rate is of order $V^2$. Integrated over a range of order $V$, the extra current is of order $V^3$, against a leading current of order $V$. Finite temperature or finite bias removes this protection.

## One level: the missing fraction

Take one level and let $\Gamma_L/\Gamma_R$ be independent of energy, with $\Gamma=\Gamma_L+\Gamma_R$ and $A=i(G^r-G^a)$. For either lead, (1) reads $I_\alpha=\int\frac{dE}{2\pi}\Gamma_\alpha(f_\alpha A+iG^<)$, counted into the level. In the steady state $I=I_L=-I_R$, so $I=(\Gamma_RI_L-\Gamma_LI_R)/\Gamma$, where the weights are constants. The unknown $G^<$ cancels:

$$
I=\int\frac{dE}{2\pi}(f_L-f_R)\frac{\Gamma_L\Gamma_R}{\Gamma}A,\qquad A=(\Gamma+\Gamma_{int})|G^r|^2. \tag{3}
$$

The Caroli integrand is $(f_L-f_R)\Gamma_L\Gamma_R|G^r|^2$. At each energy it is the fraction $\Gamma/(\Gamma+\Gamma_{int})$ of the integrand in (3).

Local dephasing in a wide band makes $\Gamma_{int}=\gamma$ constant, with

$$
G^r=\frac{1}{E-\varepsilon_0+i(\Gamma+\gamma)/2}.
$$

Two different solvable models have this function.

**Frozen spread.** Let the level sit at $\varepsilon_0+x$, with $x$ drawn from a Lorentzian of half-width $\gamma/2$. Each member is non-interacting and has $G_x=1/(E-\varepsilon_0-x+i\Gamma/2)$. As a function of $x$, $G_x$ has its pole in the upper half-plane. Closing the average in the lower half-plane sets $x=-i\gamma/2$ and gives the $G^r$ above.

The Caroli formula holds for each member, so the true transmission is $\Gamma_L\Gamma_R\langle|G_x|^2\rangle$. Because $\Gamma|G_x|^2=-2\,\mathrm{Im}\,G_x$ for each member,

$$
\langle|G_x|^2\rangle=\frac{-2\,\mathrm{Im}\,G^r}{\Gamma}=\frac{\Gamma+\gamma}{\Gamma}|G^r|^2 .
$$

This is the error in its simplest form: the mean of a square has been replaced by the square of a mean.

The lesser self-energy follows too. With $\bar f=(\Gamma_Lf_L+\Gamma_Rf_R)/\Gamma$, the averaged $G^<$ is $i\bar fA=i\bar f(\Gamma+\gamma)|G^r|^2$. The leads supply $i\bar f\Gamma|G^r|^2$, which leaves $\Sigma^<_{int}=i\gamma\bar f$. The extra bracket in (2) is then $\gamma(f_L-\bar f)=\gamma\Gamma_R(f_L-f_R)/\Gamma$, just what the Caroli term lacks.

**White noise.** Let the level energy fluctuate with correlation $\gamma\delta(t-t')$. The noise has no memory, so $\Sigma_{int}(t,t')=\gamma\delta(t-t')G(t,t)$. The equal-time value $G^r(t,t)=-i/2$ gives $\Sigma^r_{int}=-i\gamma/2$, and $G^<(t,t)=in$ gives $\Sigma^<_{int}=i\gamma n$, where $n$ is the filling. This lesser self-energy differs from the frozen one: it is flat in energy, because white noise can supply any energy. White noise is thus a bath at infinite temperature and falls outside the equilibrium case above: $\Sigma^<_{int}\neq if\gamma$ even when $f_L=f_R=f$, and if $\Gamma_L/\Gamma_R$ depends on energy it can pump a current at zero bias. By (3) the total current is nevertheless the same.

The noisy case was tested by following the density matrix of a finite chain in time, before reflections from its ends return. Energies are in units of the left lead's hopping. The level lies at 0.3, its couplings are 0.6 and 0.4, the chemical potentials are ±0.8, and $k_BT=0.2$. With equal leads and no noise, the evolved current and the Caroli value are both 0.1357. With $\gamma=0.5$ the evolved current is 0.1083, while the Caroli term gives 0.0723 and the incoherent term 0.0360. With the right lead's hopping reduced to 0.7, the coupling ratio depends on energy and (3) no longer applies. Equation (2) still does: 0.0890 + 0.0371 = 0.1261, the evolved value.

## The junction in numbers

For the opening example $\Gamma_L=0.020$, $\Gamma_R=0.010$ and $\gamma=0.030$ eV. The level is 0.10 eV above the equilibrium Fermi energy, the chemical potentials are at ±0.30 eV, and the temperature is 300 K. The Caroli share is

$$
\frac{\Gamma}{\Gamma+\gamma}=\frac{0.030}{0.060}=0.50 .
$$

If the window held the whole spectral function, its normalization $\int A\,dE=2\pi$ would turn (3) into

$$
I=\frac{e}{\hbar}\frac{\Gamma_L\Gamma_R}{\Gamma}=243.4\times\frac{0.020\times0.010}{0.030}\ \text{µA}=1.62\ \text{µA},
$$

whatever the dephasing. The actual 1.50 µA is lower because the Lorentzian tails extend beyond the window.

With everything else fixed, raising $\gamma$ from 0 to 0.100 eV lowers the true current from 1.56 to 1.37 µA. The Caroli value falls from 1.56 to 0.32 µA. Read as physics, that fall would suggest that dephasing blocks the junction. In this model it mainly converts coherent current into incoherent current.

At the peak, $\gamma=0.030$ eV does reduce the true transmission, from 0.89 to 0.44; the shortcut gives 0.22. In a wide window the broader line makes up for the lower peak.

Setting $\Sigma^<_{int}=0$ in (1) is worse. The left inflow becomes 3.06 µA and the right outflow 0.72 µA. Electrons are scattered out and never returned, so 2.34 µA disappears.

## Coulomb repulsion at infinite bias

The noise need not be imposed from outside; the electrons can supply it themselves. Give the level two spins and a repulsion $U$, in a wide band at infinite bias. The left lead then only fills and the right lead only empties, both without memory. Each spin has $\dot n=\Gamma_L-\Gamma n$, so $n=\Gamma_L/\Gamma$, and the current per spin is $\Gamma_L(1-n)=\Gamma_L\Gamma_R/\Gamma$ for any $U$. In this limit the down spin arrives at rate $\Gamma_L$ and leaves at rate $\Gamma_R$ whatever the up spin does. The up spin therefore sees a level jumping between $\varepsilon_0$ and $\varepsilon_0+U$, and the repulsion acts exactly as classical telegraph noise with memory time $1/\Gamma$. The limit requires both energies to lie deep inside the window; blockade and Kondo correlations at finite bias are outside it.

Let $G$ be the retarded function of $d_\uparrow$, and $F$ the one with $d_\uparrow$ replaced by $n_\downarrow d_\uparrow$. In $F$ the level energy is $\varepsilon_0+U$, and $n_\downarrow$ relaxes as above. With $z=E-\varepsilon_0$,

$$
(z+\tfrac{i\Gamma}{2})G-UF=1,\qquad (z-U+\tfrac{3i\Gamma}{2})F-i\Gamma_LG=n .
$$

Eliminating $F$,

$$
G=\frac{z-U+\frac{3i\Gamma}{2}+nU}{(z+\frac{i\Gamma}{2})(z-U+\frac{3i\Gamma}{2})-i\Gamma_LU}.
$$

For $U\gg\Gamma$, $G$ splits into two well-separated lines. In time, the part $G-F$ (other spin absent) starts with weight $1-n$ and decays at the amplitude rate $\Gamma/2+\Gamma_L$. The part $F$ starts with weight $n$ and decays at $\Gamma/2+\Gamma_R$. Transfer between them oscillates at frequency $U$ and averages out. Since $\int\frac{dE}{2\pi}|G(E)|^2=\int dt\,|G(t)|^2$, the Caroli share tends to

$$
\Gamma\left[\frac{(1-n)^2}{\Gamma+2\Gamma_L}+\frac{n^2}{\Gamma+2\Gamma_R}\right]
=0.030\left[\frac{(1/3)^2}{0.070}+\frac{(2/3)^2}{0.050}\right]=0.31 .
$$

The master equation for all four occupation states (empty, up, down, double), solved at $U=0.30$ eV with the same lead couplings, gives 0.33. The true current per spin is 1.62 µA and the Caroli value 0.54 µA.

## What a real junction changes

The parameters are rough values for a single molecule between metal contacts; couplings vary widely between molecules and contacts. Of the assumptions examined here, the one most seriously broken is that of independent spin channels. A sphere of radius 4 Å midway across a 12 Å gap has a charging energy of about 1.9 eV after image charges are included, well above the bias window. If double filling is blocked and electrons enter from the more strongly coupled left lead, as here, a rate estimate for a wide window lowers the current of both spins together from 3.2 to 1.9 µA.

The other effects estimated here are smaller. Small shifts and slow motion of the level matter little because it lies 0.20 eV inside the nearer edge of the window. A level centred 1 Å off the middle of the gap shifts by 0.05 eV, which changes the 1.50 µA to 1.47 or 1.51 µA, depending on direction. A slow thermal spread of the level about a fixed centre, with a reorganization energy of 0.10 eV and put in place of the noise, gives 1.54 µA; the displacement of that centre by the charge on the level is left out. That displacement raises the energy needed for filling by the reorganization energy, so the estimate holds only while this energy is well below the 0.20 eV margin; at or above the margin the current falls strongly. A lead half-bandwidth of 5 eV, far larger than the window, changes the current by less than one percent. A level near a window edge is more sensitive to its position: an upward shift of 0.20 eV would bring this one to the edge and roughly halve the current.

## Table of computed values

```
CHAIN TEST (energies in lead hopping, current in hopping/hbar)
level 0.3, couplings 0.6 0.4, mu +-0.8, kT 0.2
right hopping 1.0, gamma 0.0: evolved 0.1357, Caroli 0.1357, incoherent 0.0000
right hopping 1.0, gamma 0.5: evolved 0.1083, Caroli 0.0723, incoherent 0.0360
right hopping 0.7, gamma 0.5: evolved 0.1261, Caroli 0.0890, incoherent 0.0371
JUNCTION, one spin channel
Gamma_L, Gamma_R, gamma = 0.020, 0.010, 0.030 eV
level 0.10 eV, bias 0.60 V, T 300 K, kT 0.0259 eV
e^2/h = 38.740 uA per V; e/hbar = 243.41 uA per eV
peak transmission without dephasing: 0.8889
peak transmission, true: 0.4444
peak transmission, Caroli: 0.2222
true current: 1.5009 uA
mean over frozen levels: 1.5009 uA
Caroli current: 0.7504 uA
missing incoherent current: 0.7504 uA
Caroli / true: 0.5000
wide-window limit: 1.6228 uA
lesser self-energy set to zero, left inflow: 3.0606 uA
lesser self-energy set to zero, right outflow: 0.7210 uA
gamma 0.000 eV: true 1.5610 uA, Caroli 1.5610 uA, ratio 1.0000
gamma 0.010 eV: true 1.5409 uA, Caroli 1.1556 uA, ratio 0.7500
gamma 0.030 eV: true 1.5009 uA, Caroli 0.7504 uA, ratio 0.5000
gamma 0.100 eV: true 1.3670 uA, Caroli 0.3155 uA, ratio 0.2308
COULOMB REPULSION, infinite bias, same Gamma_L and Gamma_R
filling per spin: 0.6667
true current per spin: 1.6228 uA
Caroli per spin at U = 0.30 eV: 0.5433 uA
Caroli / true at U = 0.30 eV: 0.3348
Caroli / true for large U: 0.3143
NEGLECTED EFFECTS
radius 4 angstrom, gap 12 angstrom
charging energy, bare: 3.60 eV
charging energy with image charges: 1.94 eV
two spins, no repulsion, wide window: 3.2455 uA
two spins, double filling blocked: 1.9473 uA
mean field in gap: 5.0 MV/cm
level shift for 1 angstrom off centre: 0.050 eV
true current, level up / down: 1.4707 / 1.5134 uA
slow spread, reorganization 0.10 eV: sigma 0.0719 eV
current with slow spread alone: 1.5379 uA
current with half bandwidth 5 eV: 1.5045 uA
```
